# Optimum Attenuation Length for Measuring Film Thickness with Poisson Counts: a numerical check

```python
# Result under test: a Poisson count with mean I0*exp(-d/L), I0 and L known,
# carries most Fisher information on the thickness d, at fixed d and I0,
# when the attenuation length along the film normal is L = d/2.
# Symbols: d film thickness (nm), L = lam*cos(theta) attenuation length along
# the normal (nm), lam attenuation length along the electron path (nm),
# theta emission angle from the normal, I0 mean count without film,
# B mean background count, x = d/L.
import numpy as np
from scipy.special import gammaln
from scipy.optimize import minimize_scalar, brentq
from scipy.integrate import quad


def count_range(mean, lowest=0):
    half = 12 * np.sqrt(mean) + 40
    return np.arange(max(lowest, int(mean - half)), int(mean + half) + 1)


def poisson_probability(k, mean):
    return np.exp(k * np.log(mean) - mean - gammaln(k + 1))


def fisher_matrix(mean_function, params, steps):
    """Sum of probability * score * score, scores by central differences."""
    params = np.array(params, dtype=float)
    mean = mean_function(params)
    k = count_range(mean)
    scores = []
    for i, h in enumerate(steps):
        shift = np.zeros(len(params))
        shift[i] = h
        up, down = mean_function(params + shift), mean_function(params - shift)
        scores.append((k * (np.log(up) - np.log(down)) - (up - down)) / (2 * h))
    scores = np.array(scores)
    return (scores * poisson_probability(k, mean)) @ scores.T


def information(d, L, I0, B=0.0):
    return fisher_matrix(lambda p: I0 * np.exp(-p[0] / L) + B,
                         [d], [1e-4 * L])[0, 0]


def best_length(info_of_L, d):
    res = minimize_scalar(lambda u: -np.log(info_of_L(np.exp(u))),
                          bounds=(np.log(d / 10), np.log(5 * d)),
                          method="bounded", options={"xatol": 1e-7})
    return np.exp(res.x)


# Information formula and location of its maximum, large and small counts
for d_test, I_test in [(2.0, 1e4), (0.7, 300.0), (5.0, 4.0)]:
    for L_test in (0.3 * d_test, 0.5 * d_test, 2 * d_test):
        formula = I_test * np.exp(-d_test / L_test) / L_test**2
        assert abs(information(d_test, L_test, I_test) / formula - 1) < 1e-5
    L_found = best_length(lambda L: information(d_test, L, I_test), d_test)
    assert abs(L_found / (d_test / 2) - 1) < 2e-3
    peak = information(d_test, L_found, I_test)
    assert abs(peak * d_test**2 / (4 * I_test * np.exp(-2)) - 1) < 1e-5

# Worked example
d, lam, I0 = 2.0, 2.0, 1.0e4
L_opt = best_length(lambda L: information(d, L, I0), d)
J_opt = information(d, L_opt, I0)
sigma_opt = 1 / np.sqrt(J_opt)
assert abs(sigma_opt / d - np.e / (2 * np.sqrt(I0))) < 1e-6

# One maximum only, over a wide range of attenuation lengths
L_grid = d * np.geomspace(0.05, 20, 200)
rising = np.diff([information(d, L, I0) for L in L_grid]) > 0
middle = np.sqrt(L_grid[1:] * L_grid[:-1])
clear = abs(np.log(middle / (d / 2))) > 0.04
assert np.array_equal(rising[clear], (middle < d / 2)[clear])

# At fixed L the information falls with thickness
fixed_L = [information(t, 1.0, I0) for t in (0.5, 1.0, 2.0, 3.0, 4.0)]
assert np.all(np.diff(fixed_L) < 0)


# Exact moments of the estimate L*ln(I0/N), given N >= 1
def estimator_moments(L):
    mean = I0 * np.exp(-d / L)
    k = count_range(mean, lowest=1)
    w = poisson_probability(k, mean)
    w = w / w.sum()
    estimate = L * np.log(I0 / k)
    average = w @ estimate
    return average - d, np.sqrt(w @ (estimate - average)**2)


mu_opt = I0 * np.exp(-d / L_opt)
bias, spread = estimator_moments(L_opt)
assert abs(bias / (L_opt / (2 * mu_opt)) - 1) < 0.01
assert abs(spread / sigma_opt - 1) < 2e-3   # correction of order 1/mean count
L_spread = minimize_scalar(lambda L: estimator_moments(L)[1],
                           bounds=(0.5, 3.0), method="bounded").x
assert abs(L_spread / (d / 2) - 1) < 5e-3   # same finite-count correction


# Cost of a wrong thickness guess
def efficiency(L):
    return information(d, L, I0) / J_opt


h = 0.05
curvature = (np.log(efficiency(d / 2 * np.exp(h)))
             + np.log(efficiency(d / 2 * np.exp(-h)))) / h**2
assert abs(curvature + 2) < 0.01

# Unattenuated intensity that itself varies as a power of L
for power in (-1.0, 0.5, 1.0):
    L_found = best_length(
        lambda L: information(d, L, I0 * (L / lam)**power), d)
    assert abs(L_found / (d / (2 - power)) - 1) < 2e-3
L_spot = best_length(lambda L: information(d, L, I0 * L / lam), d)


# Unattenuated intensity unknown, measured by a reference count of equal dwell
def information_with_reference(L):
    start, steps = [d, np.log(I0)], [1e-4 * L, 1e-4]
    total = (fisher_matrix(lambda p: np.exp(p[1] - p[0] / L), start, steps)
             + fisher_matrix(lambda p: np.exp(p[1]), start, steps))
    return 1 / np.linalg.inv(total)[0, 0]


x_ref = brentq(lambda x: x - 2 - 2 * np.exp(-x), 1, 4)
L_ref = best_length(information_with_reference, d)
assert abs(L_ref * x_ref / d - 1) < 2e-3
J_ref = information_with_reference(L_ref)
assert abs(J_ref * L_ref**2 * (1 + np.exp(d / L_ref)) / I0 - 1) < 1e-5

# Known background under the peak
b = 0.03
B = b * I0
x_bg = brentq(lambda x: 2 / x - 2 + 1 / (1 + b * np.exp(x)), 0.5, 3)
L_bg = best_length(lambda L: information(d, L, I0, B), d)
assert abs(L_bg * x_bg / d - 1) < 2e-3
sigma_bg = 1 / np.sqrt(information(d, L_opt, I0, B))
assert abs(sigma_bg / sigma_opt - np.sqrt(1 + B / mu_opt)) < 1e-5


# Bare-substrate signal against angle, by integration over depth
def bare_signal(theta, viewed_area_fixed):
    lam_sub = 3.0
    surface = 1 / np.cos(theta) if viewed_area_fixed else 1.0
    depth = quad(lambda z: np.exp(-z / (lam_sub * np.cos(theta))), 0, 150)[0]
    return surface * depth


for deg in (30, 60, 75):
    t = np.radians(deg)
    assert abs(bare_signal(t, True) / bare_signal(0, True) - 1) < 1e-6
    assert abs(bare_signal(t, False) / bare_signal(0, False) - np.cos(t)) < 1e-6

# Neglected effects: thickness read by the ideal model minus true thickness
L = d / 2
theta = np.arccos(L / lam)


def reading_error(transmission):
    return -L * np.log(transmission) - d


ideal = np.exp(-d / L)
err_lam = reading_error(np.exp(-d / (1.1 * L)))
err_angle = reading_error(np.exp(-d / (lam * np.cos(theta + np.radians(1)))))
half_window = np.radians(6)
window_mean = quad(lambda a: np.exp(-d / (lam * np.cos(a))),
                   theta - half_window, theta + half_window)[0] / (2 * half_window)
err_window = reading_error(window_mean)
rough = 0.2
rough_mean = quad(lambda s: np.exp(-(d + s) / L - s**2 / (2 * rough**2)),
                  -8 * rough, 8 * rough)[0] / (rough * np.sqrt(2 * np.pi))
err_rough = reading_error(rough_mean)
assert abs(err_rough + rough**2 / (2 * L)) < 1e-6
pinhole = 0.01
err_pinhole = reading_error((1 - pinhole) * ideal + pinhole)
carbon, lam_carbon = 0.3, 3.0
err_carbon = reading_error(ideal * np.exp(-carbon / (lam_carbon * np.cos(theta))))
err_bg = reading_error(ideal + b)
err_I0 = reading_error(ideal * 1.02)

print(f"film thickness d = {d:.2f} nm")
print(f"attenuation length along path = {lam:.2f} nm")
print(f"unattenuated mean count I0 = {I0:.0f} counts")
print(f"optimum L, numerical maximum = {L_opt:.3f} nm")
print(f"optimum emission angle = {np.degrees(theta):.1f} deg")
print(f"transmission at optimum = {ideal:.4f} (no unit)")
print(f"mean count at optimum = {mu_opt:.0f} counts")
print(f"maximum information = {J_opt:.1f} nm^-2")
print(f"Cramer-Rao sigma_d at optimum = {sigma_opt:.4f} nm")
print(f"relative sigma_d/d at optimum = {100 * sigma_opt / d:.2f} %")
print(f"exact spread of estimate = {spread:.4f} nm")
print(f"exact bias of estimate = {bias:.5f} nm")
print(f"thickest film with optimum in reach = {2 * lam:.1f} nm")
print("angle (deg), L (nm), mean count, sigma_d (nm), efficiency:")
for deg in (0, 30, 45, 60, 70, 75):
    La = lam * np.cos(np.radians(deg))
    Ja = information(d, La, I0)
    print(f"  {deg:2d}  {La:.3f}  {I0 * np.exp(-d / La):7.1f}"
          f"  {1 / np.sqrt(Ja):.4f}  {Ja / J_opt:.3f}")
print("efficiency if L is off its optimum by a factor (no unit):")
for factor in (0.5, 0.8, 1.2, 2.0):
    print(f"  factor {factor:.1f}: {efficiency(factor * d / 2):.3f}")
print("information at fixed L = 1 nm for d = 0.5, 1, 2, 3, 4 nm (nm^-2):")
print("  " + "  ".join(f"{v:.1f}" for v in fixed_L))
print(f"I0 proportional to L: optimum L = {L_spot:.3f} nm")
print(f"I0 from reference count: optimum x = {x_ref:.4f} (no unit)")
print(f"I0 from reference count: optimum L = {L_ref:.3f} nm")
print(f"I0 from reference count: sigma_d = {1 / np.sqrt(J_ref):.4f} nm")
print(f"known background B = {B:.0f} counts")
print(f"known background: optimum x = {x_bg:.4f} (no unit)")
print(f"known background: optimum L = {L_bg:.3f} nm")
print(f"known background: sigma_d at L = d/2 is {sigma_bg:.4f} nm")
print("thickness errors from neglected effects, at L = d/2:")
print(f"  true attenuation length 10 % longer: {err_lam:+.3f} nm")
print(f"  true angle 1 deg larger: {err_angle:+.3f} nm")
print(f"  acceptance of +-6 deg: {err_window:+.3f} nm")
print(f"  thickness roughness {rough:.1f} nm rms: {err_rough:+.3f} nm")
print(f"  pinholes on {100 * pinhole:.0f} % of area: {err_pinhole:+.3f} nm")
print(f"  carbon {carbon:.1f} nm (length {lam_carbon:.0f} nm): {err_carbon:+.3f} nm")
print(f"  background B not subtracted: {err_bg:+.3f} nm")
print(f"  true I0 2 % higher: {err_I0:+.3f} nm")
print("tests ok")
```

Running it gives:

```
film thickness d = 2.00 nm
attenuation length along path = 2.00 nm
unattenuated mean count I0 = 10000 counts
optimum L, numerical maximum = 1.000 nm
optimum emission angle = 60.0 deg
transmission at optimum = 0.1353 (no unit)
mean count at optimum = 1353 counts
maximum information = 1353.4 nm^-2
Cramer-Rao sigma_d at optimum = 0.0272 nm
relative sigma_d/d at optimum = 1.36 %
exact spread of estimate = 0.0272 nm
exact bias of estimate = 0.00037 nm
thickest film with optimum in reach = 4.0 nm
angle (deg), L (nm), mean count, sigma_d (nm), efficiency:
   0  2.000   3678.8  0.0330  0.680
  30  1.732   3151.5  0.0309  0.776
  45  1.414   2431.2  0.0287  0.898
  60  1.000   1353.4  0.0272  1.000
  70  0.684    537.3  0.0295  0.848
  75  0.518    209.9  0.0357  0.579
efficiency if L is off its optimum by a factor (no unit):
  factor 0.5: 0.541
  factor 0.8: 0.948
  factor 1.2: 0.969
  factor 2.0: 0.680
information at fixed L = 1 nm for d = 0.5, 1, 2, 3, 4 nm (nm^-2):
  6065.3  3678.8  1353.4  497.9  183.2
I0 proportional to L: optimum L = 2.000 nm
I0 from reference count: optimum x = 2.2177 (no unit)
I0 from reference count: optimum L = 0.902 nm
I0 from reference count: sigma_d = 0.0288 nm
known background B = 300 counts
known background: optimum x = 1.7444 (no unit)
known background: optimum L = 1.147 nm
known background: sigma_d at L = d/2 is 0.0300 nm
thickness errors from neglected effects, at L = d/2:
  true attenuation length 10 % longer: -0.182 nm
  true angle 1 deg larger: +0.063 nm
  acceptance of +-6 deg: +0.003 nm
  thickness roughness 0.2 nm rms: -0.020 nm
  pinholes on 1 % of area: -0.062 nm
  carbon 0.3 nm (length 3 nm): +0.200 nm
  background B not subtracted: -0.200 nm
  true I0 2 % higher: -0.020 nm
tests ok
```
